# When Neither of Two Alkalis Percolates on a Square Lattice: a program that tests the result

```python
"""
Result under test: on a square lattice with random A sites (fraction x) and
B sites (fraction 1-x), neither species has an infinite nearest-neighbour
cluster for 1-p_c < x < p_c, where p_c is about 0.593.
p_c: nearest-neighbour site threshold; n: cylinder circumference in sites;
lambda: decay factor per row of the lengthwise crossing probability.
'eight' means that diagonal neighbours also count as connected.
Energies in eV, lengths in nm, temperature in K, diffusivity in cm2/s.
"""
import numpy as np
from scipy import constants, ndimage
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(2718)


def relabel(labels):
    """Label 1 means connected to the start; others numbered by appearance."""
    names = {0: 0, 1: 1}
    out = []
    for lab in labels:
        if lab not in names:
            names[lab] = len(names)
        out.append(names[lab])
    return tuple(out)


def build_transfer(n, eight):
    """Transition counts by number of occupied sites, up to ring symmetry."""
    cache = {}

    def representative(state):
        if state not in cache:
            images = []
            for seq in (state, state[::-1]):
                for s in range(n):
                    images.append(relabel(seq[s:] + seq[:s]))
            cache[state] = min(images)
        return cache[state]

    rows = [[i for i in range(n) if bits >> i & 1]
            for bits in range(1, 2**n)]
    offsets = (-1, 0, 1) if eight else (0,)
    start = (1,) * n
    index, queue, entries = {start: 0}, [start], []
    for state in queue:
        source = index[state]
        for sites in rows:
            parent = list(range(2 * n + 2))

            def join(a, b):
                while parent[a] != a:
                    a = parent[a]
                while parent[b] != b:
                    b = parent[b]
                if a < b:
                    parent[b] = a
                else:
                    parent[a] = b

            occupied = set(sites)
            for i in sites:
                for d in offsets:
                    lab = state[(i + d) % n]
                    if lab:
                        join(lab, n + 2 + i)
                if (i - 1) % n in occupied:
                    join(n + 2 + (i - 1) % n, n + 2 + i)
            labels = [0] * n
            for i in sites:
                a = n + 2 + i
                while parent[a] != a:
                    a = parent[a]
                labels[i] = a
            if 1 not in labels:
                continue
            target = representative(relabel(labels))
            if target not in index:
                index[target] = len(index)
                queue.append(target)
            entries.append((len(sites), index[target], source))
    counts = np.zeros((n + 1, len(index), len(index)))
    np.add.at(counts, tuple(np.array(entries).T), 1.0)
    return counts


def transfer_matrix(counts, p):
    n = len(counts) - 1
    k = np.arange(n + 1)
    return np.tensordot(p**k * (1 - p)**(n - k), counts, axes=1)


def decay_factor(counts, p):
    return np.abs(np.linalg.eigvals(transfer_matrix(counts, p))).max()


def crossing_from_matrix(counts, p, length):
    vector = np.zeros(counts.shape[1])
    vector[0] = 1.0
    matrix = transfer_matrix(counts, p)
    for _ in range(length):
        vector = matrix @ vector
    return vector.sum()


def crosses(occ, eight, periodic):
    """Flood from first to last row, for a whole stack of samples."""
    reached = np.zeros_like(occ)
    reached[:, 0] = occ[:, 0]
    while True:
        side = reached.copy()
        side[:, :, 1:] |= reached[:, :, :-1]
        side[:, :, :-1] |= reached[:, :, 1:]
        if periodic:
            side[:, :, 0] |= reached[:, :, -1]
            side[:, :, -1] |= reached[:, :, 0]
        origin = side if eight else reached
        grown = side.copy()
        grown[:, 1:] |= origin[:, :-1]
        grown[:, :-1] |= origin[:, 1:]
        grown &= occ
        if np.array_equal(grown, reached):
            return reached[:, -1].any(axis=1)
        reached = grown


def spans(occ):
    labels, _ = ndimage.label(occ)
    first = np.unique(labels[0])
    last = np.unique(labels[-1])
    common = np.intersect1d(first, last)
    return bool((common > 0).any())


# Blocking rule, checked on every 4 x 4 arrangement
every = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).astype(bool)
every = every.reshape(-1, 4, 4)
a_down = crosses(every, False, False)
b_across = crosses(~every.transpose(0, 2, 1), True, False)
assert np.all(a_down != b_across)
print("4x4 arrangements obeying blocking rule:", np.sum(a_down != b_across))

# Transfer matrices against complete enumeration and random cylinders
widths = range(3, 10)
four = {n: build_transfer(n, False) for n in widths}
eight = {n: build_transfer(n, True) for n in widths}
number = every.sum(axis=(1, 2))
for table, diag, p in ((four, False, 0.6), (eight, True, 0.4)):
    weight = p**number * (1 - p)**(16 - number)
    exact = weight[crosses(every, diag, True)].sum()
    assert abs(exact - crossing_from_matrix(table[4], p, 4)) < 1e-11
    samples = 40000
    occ = rng.random((samples, 12, 7)) < p
    sampled = crosses(occ, diag, True).mean()
    predicted = crossing_from_matrix(table[7], p, 12)
    error = np.sqrt(predicted * (1 - predicted) / samples)
    assert abs(sampled - predicted) < 5 * error
    print(f"12x7 cylinder crossing, diagonals={diag}, fraction {p}: "
          f"matrix {predicted:.4f}, sampled {sampled:.4f}")

# Which species has the slower decay on either side of the threshold
for x in (0.50, 0.70):
    for n in (5, 9):
        la = decay_factor(four[n], x)
        lb = decay_factor(eight[n], 1 - x)
        assert (la < lb) == (x < 0.6)
        print(f"x={x:.2f}, n={n}: lambda_A={la:.5f}, "
              f"lambda_B(with diagonals)={lb:.5f}")

# Threshold from equal decay factors
roots = []
for n in widths:
    roots.append(brentq(lambda p: decay_factor(four[n], p)
                        - decay_factor(eight[n], 1 - p), 0.4, 0.75,
                        xtol=1e-11))
    print(f"equal-decay root, n={n}: {roots[-1]:.7f}")
steps = np.diff(roots)
assert abs(steps[-1]) < abs(steps[-2]) < abs(steps[-3])
power = -np.log(abs(steps[-1] / steps[-2])) / np.log(8.5 / 7.5) - 1
p_c = roots[-1] + steps[-1] / ((9 / 8)**power - 1)
assert abs(p_c - roots[-1]) < 5e-4
assert abs(p_c - 0.593) < 5e-4 and abs((1 - p_c) - 0.407) < 5e-4
print(f"effective convergence power: {power:.2f}")
print(f"extrapolated p_c: {p_c:.5f}")
print(f"extrapolation shift from n=9: {p_c - roots[-1]:.1e}")
print(f"window: {1 - p_c:.5f} < x < {p_c:.5f}, width {2 * p_c - 1:.5f}")

# Independent threshold: where random squares first acquire a crossing
thresholds = []
for _ in range(400):
    field = rng.random((128, 128))
    low, high = 0.3, 0.9
    for _ in range(12):
        middle = (low + high) / 2
        if spans(field < middle):
            high = middle
        else:
            low = middle
    thresholds.append((low + high) / 2)
median = np.median(thresholds)
median_error = 1.25 * np.std(thresholds) / np.sqrt(len(thresholds))
assert abs(median - p_c) < 4 * median_error + 5e-4
print(f"random 128x128 squares, median threshold: {median:.4f} "
      f"+- {median_error:.4f}")

# Both species in the same random squares
for x in (0.35, 0.45, 0.50, 0.55, 0.65):
    for size in (64, 256):
        hits = np.zeros(2)
        for _ in range(60):
            is_a = rng.random((size, size)) < x
            hits += [spans(is_a), spans(~is_a)]
        share = hits / 60
        print(f"x={x:.2f}, L={size}: spanning share A {share[0]:.2f}, "
              f"B {share[1]:.2f}")
        if size == 256:
            assert share[0] > 0.9 if x > p_c else share[0] < 0.1
            assert share[1] > 0.9 if 1 - x > p_c else share[1] < 0.1


def trapped_msd(is_a):
    """Long-time mean-square displacement in units of spacing squared."""
    labels, _ = ndimage.label(is_a)
    lab = labels[is_a]
    pos = np.argwhere(is_a).astype(float)
    size = np.maximum(np.bincount(lab), 1)
    spread = np.bincount(lab, (pos**2).sum(axis=1))
    for axis in (0, 1):
        spread -= np.bincount(lab, pos[:, axis])**2 / size
    return 2 * spread.sum() / len(lab)


# Test the displacement formula by solving the hopping dynamics
small = rng.random((12, 12)) < 0.5
place = np.argwhere(small).astype(float)
distance2 = ((place[:, None] - place[None])**2).sum(axis=2)
hops = (distance2 == 1).astype(float)
rates, modes = np.linalg.eigh(np.diag(hops.sum(axis=1)) - hops)
late = (modes * np.exp(-np.maximum(rates, 0) * 1e6)) @ modes.T
dynamic_msd = (late * distance2).sum() / len(place)
assert abs(dynamic_msd - trapped_msd(small)) < 1e-6
print(f"12x12 test, squared range: dynamics {dynamic_msd:.5f}, "
      f"formula {trapped_msd(small):.5f} spacing^2")


def network_conductivity(is_a, foreign, diagonal):
    """Conductivity relative to an all-A lattice with nearest hops only."""
    size = len(is_a)
    node = np.arange(size * size).reshape(size, size)
    pairs = [((slice(None), slice(None, -1)), (slice(None), slice(1, None)),
              False),
             ((slice(None, -1), slice(None)), (slice(1, None), slice(None)),
              False),
             ((slice(None, -1), slice(None, -1)),
              (slice(1, None), slice(1, None)), True),
             ((slice(None, -1), slice(1, None)),
              (slice(1, None), slice(None, -1)), True)]
    ends1, ends2, values = [], [], []
    for one, two, is_diagonal in pairs:
        like = is_a[one] & is_a[two]
        g = (np.where(like, diagonal, 0.0) if is_diagonal
             else np.where(like, 1.0, foreign))
        keep = g > 0
        ends1.append(node[one][keep])
        ends2.append(node[two][keep])
        values.append(g[keep])
    i, j, g = map(np.concatenate, (ends1, ends2, values))
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([i, j, i, j]),
                          np.concatenate([i, j, j, i]))),
                        shape=(size**2, size**2)).tocsr()
    voltage = np.zeros(size**2)
    voltage[node[:, 0]] = 1.0
    free = node[:, 1:-1].ravel()
    load = -(matrix @ voltage)[free]
    voltage[free] = spsolve(matrix[free][:, free].tocsc(), load)
    current = (matrix @ voltage)[node[:, 0]].sum()
    return current * (size - 1) / size


# Worked example with round, rough parameters
x, spacing, temperature = 0.50, 0.35, 500.0
barrier, attempt = 0.80, 1e13
extra_foreign, extra_diagonal = 0.40, 0.20
thermal = constants.k * temperature / constants.e
hop_rate = attempt * np.exp(-barrier / thermal)
d_pure = hop_rate * (spacing * 1e-7)**2
foreign = np.exp(-extra_foreign / thermal)
diagonal = np.exp(-extra_diagonal / thermal)
msd = np.mean([trapped_msd(rng.random((400, 400)) < x) for _ in range(10)])
rms_range = spacing * np.sqrt(msd)
explore = (rms_range * 1e-7)**2 / (4 * d_pure)
print(f"inputs: x={x:.2f}, spacing={spacing} nm, T={temperature:.0f} K, "
      f"barrier={barrier:.2f} eV")
print(f"attempt frequency: {attempt:.1e} Hz; kT: {thermal:.5f} eV")
print(f"hop rate to each neighbour: {hop_rate:.3e} 1/s")
print(f"all-A diffusivity: {d_pure:.3e} cm2/s")
print(f"trapped rms range: {np.sqrt(msd):.2f} spacings = "
      f"{rms_range:.2f} nm")
print(f"free-diffusion time for that range: {explore:.2e} s")
print(f"extra energies: foreign {extra_foreign:.2f} eV, "
      f"diagonal {extra_diagonal:.2f} eV")
print(f"relative hop rates: foreign {foreign:.3e}, diagonal {diagonal:.3e}")

# Leakage through hops that the strict rule forbids
assert abs(network_conductivity(np.ones((30, 30), bool), foreign, 0) - 1) < 1e-8
fields = [rng.random((100, 100)) for _ in range(6)]


def mean_conductivity(fraction, weak, diag):
    return np.mean([network_conductivity(f < fraction, weak, diag)
                    for f in fields])


leak = mean_conductivity(x, foreign, 0)
leak_ratio = leak / mean_conductivity(x, foreign / 10, 0)
open_path = mean_conductivity(0.80, foreign, 0)
open_ratio = open_path / mean_conductivity(0.80, foreign / 10, 0)
with_diagonal = mean_conductivity(x, foreign, diagonal)
assert abs(leak_ratio - 10) < 1.0
assert abs(open_ratio - 1) < 0.02
assert with_diagonal > leak
print(f"relative conductivity x=0.80: {open_path:.4f}")
print(f"conductivity ratio, full to one-tenth foreign rate: x=0.50 "
      f"{leak_ratio:.3f}, x=0.80 {open_ratio:.5f}")
for name, sigma in (("foreign hops", leak),
                    ("foreign+diagonal hops", with_diagonal)):
    d_leak = d_pure * sigma / x
    spread_time = (100e-7)**2 / (2 * d_leak)
    print(f"{name}: relative conductivity {sigma:.3e}, "
          f"D={d_leak:.2e} cm2/s, 100 nm in {spread_time:.2e} s")
print(f"all-A lattice: 100 nm in {(100e-7)**2 / (2 * d_pure):.2e} s")

# Dimension: the same equal mixture on a simple cubic lattice
cubic = np.zeros(2)
for _ in range(40):
    is_a = rng.random((40, 40, 40)) < x
    cubic += [spans(is_a), spans(~is_a)]
cubic /= 40
assert cubic.min() > 0.95
print(f"simple cubic L=40, x=0.50: spanning share A {cubic[0]:.2f}, "
      f"B {cubic[1]:.2f}")
print("all tests passed")
```

Running it gives:

```
4x4 arrangements obeying blocking rule: 65536
12x7 cylinder crossing, diagonals=False, fraction 0.6: matrix 0.4079, sampled 0.4072
12x7 cylinder crossing, diagonals=True, fraction 0.4: matrix 0.3256, sampled 0.3285
x=0.50, n=5: lambda_A=0.76316, lambda_B(with diagonals)=0.94562
x=0.50, n=9: lambda_A=0.81431, lambda_B(with diagonals)=0.98305
x=0.70, n=5: lambda_A=0.95809, lambda_B(with diagonals)=0.73307
x=0.70, n=9: lambda_A=0.98876, lambda_B(with diagonals)=0.78097
equal-decay root, n=3: 0.5888807
equal-decay root, n=4: 0.5914172
equal-decay root, n=5: 0.5922358
equal-decay root, n=6: 0.5925074
equal-decay root, n=7: 0.5926196
equal-decay root, n=8: 0.5926728
equal-decay root, n=9: 0.5927006
effective convergence power: 4.16
extrapolated p_c: 0.59274
extrapolation shift from n=9: 4.4e-05
window: 0.40726 < x < 0.59274, width 0.18549
random 128x128 squares, median threshold: 0.5922 +- 0.0009
x=0.35, L=64: spanning share A 0.00, B 0.98
x=0.35, L=256: spanning share A 0.00, B 1.00
x=0.45, L=64: spanning share A 0.00, B 0.03
x=0.45, L=256: spanning share A 0.00, B 0.00
x=0.50, L=64: spanning share A 0.00, B 0.00
x=0.50, L=256: spanning share A 0.00, B 0.00
x=0.55, L=64: spanning share A 0.03, B 0.00
x=0.55, L=256: spanning share A 0.00, B 0.00
x=0.65, L=64: spanning share A 1.00, B 0.00
x=0.65, L=256: spanning share A 1.00, B 0.00
12x12 test, squared range: dynamics 19.39940, formula 19.39940 spacing^2
inputs: x=0.50, spacing=0.35 nm, T=500 K, barrier=0.80 eV
attempt frequency: 1.0e+13 Hz; kT: 0.04309 eV
hop rate to each neighbour: 8.637e+04 1/s
all-A diffusivity: 1.058e-10 cm2/s
trapped rms range: 7.14 spacings = 2.50 nm
free-diffusion time for that range: 1.48e-04 s
extra energies: foreign 0.40 eV, diagonal 0.20 eV
relative hop rates: foreign 9.293e-05, diagonal 9.640e-03
relative conductivity x=0.80: 0.4316
conductivity ratio, full to one-tenth foreign rate: x=0.50 9.955, x=0.80 1.00031
foreign hops: relative conductivity 4.039e-04, D=8.55e-14 cm2/s, 100 nm in 5.85e+02 s
foreign+diagonal hops: relative conductivity 9.989e-03, D=2.11e-12 cm2/s, 100 nm in 2.37e+01 s
all-A lattice: 100 nm in 4.73e-01 s
simple cubic L=40, x=0.50: spanning share A 1.00, B 1.00
all tests passed
```
